# Apparent Activation Energy from a Tenfold Rise in Parabolic Layer Growth

## Problem

Two solids in contact react and form a compact, flat layer of a compound between them. Its thickness $x$ follows the parabolic law $x^2=kt$, where $t$ is the annealing time. The rate constant $k$ is ten times larger at $T_2=500$ K than at $T_1=450$ K.

1. Show how diffusion through the layer leads to the parabolic law, and say when the derivation holds.
2. Calculate the apparent activation energy of $k$.
3. Take $k(450\ \text{K})=1.0\times10^{-13}$ cm²/s. Find the thickness after 100 h at each temperature, and after 10000 h at 400 K.
4. Decide whether the energy found is the activation energy of diffusion.
5. Find how the energy is affected by an overlooked initial layer of 1.0 µm, by independent errors of 5 % in the two thicknesses, and by an error of 1 K in the upper temperature.
6. Suppose that the layer is fed by two parallel diffusion paths with activation energies of 0.70 and 1.10 eV. Can they produce the same tenfold rise, and what do they predict at 400 K?

## Solution

### 1. The growth law

Let one species diffuse across the layer from $r=0$ to the growing face at $r=x$. Its concentration is fixed at both faces by local equilibrium with the neighbouring phases, and falls by $\Delta c$ across the layer. If the diffusivity is uniform across the layer and the profile is nearly steady, the profile is a straight line, and Fick's law gives the flux

$$J=\frac{D\,\Delta c}{x},$$

where $D$ is the diffusivity in the layer. Let $n$ be the number of diffusing atoms needed to convert unit volume into the compound. Growth by $dx$ then uses $n\,dx$ atoms per unit area, so

$$n\frac{dx}{dt}=\frac{D\,\Delta c}{x}.$$

Multiply by $2x/n$ and use $2x\,dx/dt=d(x^2)/dt$:

$$\frac{d(x^2)}{dt}=2DS,\qquad S=\frac{\Delta c}{n}.$$

At fixed temperature the right side is constant. With $x=0$ at $t=0$, integration gives

$$x^2=kt,\qquad k=2DS. \tag{1}$$

The layer slows its own growth because the diffusion distance lengthens.

The straight profile requires small $S$. Diffusion smooths the profile in a time of order $x^2/D$, while the layer needs $x^2/k$ to grow to thickness $x$. The ratio of the first time to the second is $k/D=2S$.

The leading correction can be found explicitly. Let $u$ be the concentration above its value at the growing face, divided by $\Delta c$, and let $\xi=r/x$. For a profile that keeps its shape while the layer grows, the diffusion equation becomes

$$u''=-\frac{k}{2D}\,\xi u',\qquad u(0)=1,\quad u(1)=0.$$

Its first integral is $u'=-A\exp(-k\xi^2/4D)$. To first order we may put $k/4D=S/2$ in the exponent. The total drop must be one, so

$$1=A\int_0^1\left(1-\frac{S\xi^2}{2}\right)d\xi=A\left(1-\frac S6\right).$$

The slope at the growing face is therefore

$$-u'(1)\simeq\frac{1-S/2}{1-S/6}\simeq1-\frac S3.$$

The growth rate is proportional to this slope, so $k\simeq2DS(1-S/3)$. For $S=0.02$ the reduction is about 0.7 %. A numerical solution of the moving-boundary problem gives a reduction of 0.66 % relative to $2DS$.

This correction does not alter the activation energy if $S$ is the same at both temperatures. The diffusivity then merely sets the time scale, so $k$ equals $D$ times a function of $S$, and that function cancels in the ratio.

### 2. The activation energy

Assume that the rate constant obeys the Arrhenius law at the two temperatures,

$$k(T)=k_0\exp\left(-\frac{E}{k_BT}\right),$$

with constant $k_0$ and $E$. Here $k_B$ is Boltzmann's constant and $T$ is the absolute temperature. Dividing the value at $T_2$ by that at $T_1$ removes $k_0$:

$$R=\frac{k(T_2)}{k(T_1)}=\exp\left[\frac{E}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right].$$

Take the logarithm and solve for $E$:

$$E=\frac{k_B\ln R}{1/T_1-1/T_2}=k_B\ln R\,\frac{T_1T_2}{T_2-T_1}. \tag{2}$$

The signs agree with the physics: for $T_2>T_1$ the denominator is positive, and a rising rate constant ($R>1$) gives $E>0$. If $R=1$, then $E=0$.

For the given data,

$$\frac1{450\ \text K}-\frac1{500\ \text K}=2.2222\times10^{-4}\ \text K^{-1},$$

$$E=\frac{(8.6173\times10^{-5}\ \text{eV/K})(2.3026)}{2.2222\times10^{-4}\ \text K^{-1}}=0.893\ \text{eV}.$$

**The apparent activation energy is 0.893 eV per atom, or 86.2 kJ/mol.** A separate numerical route gives the same value: the moving-boundary problem was solved at both temperatures with $S=0.02$, and the activation energy of $D$ was varied until the growth rate of $x^2$ rose tenfold. This required 0.8929 eV.

The definition of the rate constant matters. Writing $x^2=2k't$ changes $k_0$ by a factor of two and leaves $E$ alone. Writing $x=K\sqrt t$ is different, because $k=K^2$. If it were $K$ that rose tenfold, $k$ would rise a hundredfold. Since $\ln100=2\ln10$, the activation energy of $k$ would then be 1.786 eV. In the present problem $k$ rises tenfold, so the thickness at equal times rises by $\sqrt{10}$, or about 3.2.

### 3. Thickness and extrapolation

The prefactor follows from the value at 450 K. From equation (2),

$$\frac{E}{k_BT_1}=\ln R\,\frac{T_2}{T_2-T_1}=10\ln10.$$

Hence

$$k_0=k(T_1)\,e^{E/k_BT_1}=10^{10}\,k(T_1)=1.0\times10^{-3}\ \text{cm}^2/\text s.$$

An anneal of 100 h lasts $3.6\times10^5$ s. At 450 K,

$$x^2=(1.0\times10^{-13})(3.6\times10^5)\ \text{cm}^2=3.6\ \mu\text m^2,\qquad x=1.90\ \mu\text m.$$

At 500 K, $x^2$ is ten times larger, 36 µm², and $x=6.00$ µm.

For 400 K we need

$$\frac1{400\ \text K}-\frac1{450\ \text K}=1.25\left(\frac1{450\ \text K}-\frac1{500\ \text K}\right).$$

The rate constant therefore falls by $10^{1.25}$ between 450 and 400 K:

$$k(400\ \text K)=10^{-1.25}\,k(450\ \text K)=5.62\times10^{-15}\ \text{cm}^2/\text s.$$

In 10000 h, or $3.6\times10^7$ s, the layer reaches $x=\sqrt{kt}=4.50$ µm. This prediction assumes that the same Arrhenius law continues below the measured interval. Two data points cannot test that assumption, since a straight line passes through any two points.

### 4. What the energy describes

Equation (1) contains both $D$ and $S$. If $S$ does not change with temperature, it cancels from the ratio, and $E$ is the activation energy of $D$. If $S$ changes, $E$ also contains the temperature dependence of the concentration drop.

Many compounds exist over only a narrow range of composition, so that $\Delta c$ is small and hard to measure. It is then useful to describe the driving force by the drop $\Delta\mu$ in chemical potential across the layer. The force on an atom is $\Delta\mu/x$. By the Einstein relation its drift velocity is $D_m/k_BT$ times the force, where $D_m$ is the diffusivity that measures atomic mobility. It is not the same quantity as $D$ in Fick's law. With a nearly uniform concentration $c$,

$$J=\frac{cD_m\,\Delta\mu}{k_BT\,x},\qquad k=\frac{2cD_m\,\Delta\mu}{n\,k_BT}.$$

Hold $c$, $n$ and $\Delta\mu$ fixed, and let $D_m$ have activation energy $E_D$. Then $k$ is proportional to $T^{-1}\exp(-E_D/k_BT)$, and

$$\ln R=\frac{E_D}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)-\ln\frac{T_2}{T_1}.$$

Solving for $E_D$ and using equation (2) gives

$$E_D=E+\frac{k_B\ln(T_2/T_1)}{1/T_1-1/T_2}=0.893+0.041=0.934\ \text{eV}.$$

The factor $1/T$ weakens the rise of $k$, so a larger mobility barrier is needed for the same tenfold increase. The word "apparent" is thus needed: the data fix the slope of $\ln k$ against $1/T$, and a transport model must connect that slope with a barrier.

### 5. Errors in the data

**An initial layer.** If a layer of thickness $x_0$ exists before the anneal, integrating $d(x^2)=k\,dt$ from $x_0$ gives

$$x^2=x_0^2+kt. \tag{3}$$

For $x_0=1.0$ µm and 100 h, the final thicknesses are

$$x(450\ \text K)=\sqrt{1.0+3.6}\ \mu\text m=2.145\ \mu\text m,$$

$$x(500\ \text K)=\sqrt{1.0+36}\ \mu\text m=6.083\ \mu\text m.$$

Someone who overlooks the initial layer and uses $x^2/t$ as the rate constant finds the ratio $37/4.6=8.04$ instead of 10. Equation (2) then gives 0.808 eV, about 9 % below the correct value. The same $x_0^2$ has been added to both squared thicknesses, which draws their ratio towards one. Subtracting $x_0^2$ before forming the ratio restores 0.893 eV.

**Thickness errors.** Since $\ln k=2\ln x-\ln t$, a small relative error $\delta$ in $x$ produces an error $2\delta$ in $\ln k$. Two independent errors of this size combine in $\ln R$ as

$$\sqrt{(2\delta)^2+(2\delta)^2}=2\sqrt2\,\delta.$$

With $\delta=0.05$ as the standard error of each thickness, equation (2) gives

$$\sigma_E=\frac{2\sqrt2\,\delta\,k_B}{1/T_1-1/T_2}=0.055\ \text{eV}.$$

Such measurements would justify writing $0.89\pm0.05$ eV, not three or four decimal places. A wider temperature interval reduces this error, provided that the mechanism stays the same.

**Temperature error.** Differentiate equation (2) with respect to $T_2$, holding $R$ and $T_1$ fixed:

$$\frac{dE}{dT_2}=-\frac{k_B\ln R}{(1/T_1-1/T_2)^2}\,\frac1{T_2^2}
=-\frac{E\,T_1}{T_2(T_2-T_1)}.$$

If the upper anneal really took place at 501 K, this estimate changes $E$ by $-0.016$ eV. Direct recalculation also gives $-0.016$ eV to this precision. The same tenfold rise has been spread over a larger temperature interval, so it needs a smaller energy.

### 6. Two parallel paths

Atoms may cross the layer along grain boundaries as well as through the crystal lattice. For the same concentration drop the fluxes add, and so do the rate constants:

$$k=k_a+k_b,\qquad k_i\propto e^{-E_i/k_BT}.$$

Take $E_a=0.70$ eV and $E_b=1.10$ eV, with the structure of the layer held fixed. Between 450 and 500 K the two contributions rise by the factors

$$r_i=\exp\left[\frac{E_i}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right],\qquad r_a=6.081,\quad r_b=17.059.$$

Let $w$ be the share of path $a$ in $k$ at 450 K. A total rise of ten requires $wr_a+(1-w)r_b=10$, so

$$w=\frac{r_b-10}{r_b-r_a}=\frac{17.059-10}{17.059-6.081}=0.643.$$

This lies between zero and one, so the two paths can reproduce the data. At 500 K the share of path $a$ has fallen to $0.643\times6.081/10=0.391$.

To see what the two-point energy now means, define the local apparent energy

$$E_{\text{loc}}(T)=-k_B\frac{d\ln k}{d(1/T)}=\frac{k_aE_a+k_bE_b}{k_a+k_b}.$$

The second form follows because $dk_i/d(1/T)=-(E_i/k_B)k_i$. The local energy is the mean of the two barriers, weighted by the share of each path. It is 0.843 eV at 450 K and 0.944 eV at 500 K. Integrating its definition over $1/T$ gives

$$\int_{1/T_2}^{1/T_1}E_{\text{loc}}\,d\!\left(\frac1T\right)=k_B\ln\frac{k(T_2)}{k(T_1)}.$$

Division by the width of the interval gives equation (2). The value 0.893 eV is thus the average of the local energy over $1/T$, and neither path has this barrier.

At 400 K the inverse temperature lies 1.25 intervals beyond 450 K. Each contribution is therefore multiplied by $r_i^{-1.25}$:

$$\frac{k(400\ \text K)}{k(450\ \text K)}=0.643\,(6.081)^{-1.25}+0.357\,(17.059)^{-1.25}=0.0776.$$

Hence $k(400\ \text K)=7.76\times10^{-15}$ cm²/s, which is 38 % above the single-path value. After 10000 h the thickness is 5.29 µm instead of 4.50 µm. On cooling, the path with the lower barrier takes a larger share, and the local energy falls to 0.753 eV. The straight Arrhenius line misses this change and underestimates the growth.

### The model beside a real solder joint

The chosen numbers have the rough scale of intermetallic growth between copper and solid tin, where layers of micrometres form in days. They are round model values, not measurements. Pure tin melts at about 505 K, but tin in contact with copper begins to melt at the eutectic temperature, about 500 K. The upper temperature of the problem thus lies at the very limit of the solid-state law, and a real anneal of this couple should stay clearly below it. A service temperature of 400 K is hot for a solder joint.

A soldered joint already contains a reaction layer before ageing; for the 1 µm layer and the 100 h anneals assumed here, ignoring it lowers the inferred energy by 0.08 eV. The bias is larger for shorter anneals and smaller for longer ones. Copper and tin can also form two compounds, Cu₃Sn and Cu₆Sn₅, and one can grow at the expense of the other. An energy obtained from their total thickness then describes the pair and cannot be assigned to one compound without further data. The size of that effect is not estimated here.

The parabolic law also fails when the tin is used up, or when the reaction at the interface is too slow to keep local equilibrium. Thicknesses at several times test whether $x^2$ grows linearly, and equation (3) then gives $k$ from the slope without prior knowledge of $x_0$. A third temperature can show that one activation energy is not enough, but only if the thicknesses are accurate. Extrapolating the line from 450 and 500 K to 400 K gives $\ln k(400\ \text K)=2.25\ln k(450\ \text K)-1.25\ln k(500\ \text K)$. With independent errors of 5 % in all three thicknesses, each $\ln k$ has an error of 0.10, and the difference between measurement and extrapolation has a standard error of $0.10\sqrt{1+2.25^2+1.25^2}=0.28$. The two-path model of section 6 departs from the line by only $\ln1.38=0.32$, so a single set of such measurements could not clearly reveal it. The numerical output below lists the values used.

## Table of computed values

```
Lower temperature T1: 450 K
Upper temperature T2: 500 K
Ratio of rate constants R: 10
Boltzmann constant: 8.617333e-05 eV/K
ln R: 2.302585
1/T1 - 1/T2: 2.22222e-04 1/K
Apparent activation energy E: 0.8929 eV
Same energy per mole: 86.15 kJ/mol
E from moving-boundary simulation: 0.8929 eV
E if K in x=K sqrt(t) rises tenfold: 1.7858 eV
Rough melting temperature of tin: 505 K
Chosen diffusivity prefactor D0: 0.025 cm2/s
Chosen concentration ratio S: 0.02
Diffusivity at T1: 2.500e-12 cm2/s
Rate-constant prefactor k0: 1.000e-03 cm2/s
k at T1: 1.000e-13 cm2/s
k at T2: 1.000e-12 cm2/s
Anneal time: 100 h
Thickness at T1, no initial layer: 1.897 um
Thickness at T2, no initial layer: 6.000 um
Service temperature: 400 K
Service time: 10000 h
k at service temperature: 5.623e-15 cm2/s
k(service)/k(T1): 0.0562
Service thickness, single path: 4.50 um
Finite-S change of k at T1: -0.66 %
Constant-force correction E_D - E: 0.0409 eV
E_D at constant driving force: 0.9338 eV
Initial layer: 1.0 um
Thickness at T1 with initial layer: 2.145 um
Thickness at T2 with initial layer: 6.083 um
Biased ratio from x^2/t: 8.043
Biased E from x^2/t: 0.8085 eV
E after subtracting initial x^2: 0.8929 eV
Relative error of each thickness: 5.0 %
Resulting standard error of E: 0.0548 eV
Error of upper temperature: 1.0 K
Resulting change of E, linear: -0.0161 eV
Resulting change of E, direct: -0.0158 eV
Path a energy: 0.70 eV
Path b energy: 1.10 eV
Rise of path a from T1 to T2: 6.081
Rise of path b from T1 to T2: 17.059
Share of path a at T1: 0.643
Share of path a at T2: 0.391
Local energy at service temperature: 0.7531 eV
Local energy at T1: 0.8428 eV
Local energy at T2: 0.9436 eV
Two-path k at service temperature: 7.763e-15 cm2/s
Two-path k / single-path k, service: 1.381
Service thickness, two paths: 5.29 um
```
